\section*{Question}

\textbf{What position error do I get from a non-integer number of fringes on a bonding mark?}

I am modelling an infrared alignment sensor for wafer bonding. The mark is a grating of pitch $\Lambda=4\,\mu\mathrm{m}$ and length $L=50\,\mu\mathrm{m}$. The sensor interferes the $+1$ and $-1$ diffraction orders, and during a scan the detector records a fringe of period $P=2\,\mu\mathrm{m}$. I assume a contrast $V=0.5$. To find the position, I correlate the raw signal with a sine and a cosine of period $P$ over the full length $L$, without subtracting the mean. The mark does not hold a whole number of pitches. How large a position error does this cause?

\section*{Answer}

For your window the error is zero. The first attempt below is \textbf{wrong} and predicts 32.4 nm.

\subsection*{Conventions}

Let $x$ be the scan coordinate, measured from the centre of the window, and let $x_0$ be the position of a fringe maximum, defined modulo $P$. The signal is
\begin{equation}
I(x)=I_0\left[1+V\cos(kx-\varphi)\right],\qquad k=\frac{2\pi}{P},\qquad \varphi=kx_0. \tag{1}
\end{equation}
I take the mean $I_0$ and the contrast $V$ to be constant across the whole window, with no noise and with continuous, uniformly weighted sampling. The two correlations are the real and imaginary parts of one complex number, whose phase gives the position estimate:
\begin{equation}
Z=\int_{-L/2}^{L/2} I(x)\,e^{ikx}\,dx,\qquad \hat x_0=\frac{\arg Z}{k}. \tag{2}
\end{equation}
The error $\delta x=\hat x_0-x_0$ is taken between $-P/2$ and $P/2$. All numbers below belong to this model with the assumed contrast.

\subsection*{A wrong attempt}

Let $N$ be the number of fringes in the window, so that $kL=2\pi N$. The mean of the signal contributes to $Z$ the real term
\begin{equation}
Z_{\mathrm{mean}}=I_0\int_{-L/2}^{L/2}e^{ikx}\,dx=I_0L\,\frac{\sin\pi N}{\pi N}. \tag{3}
\end{equation}
The fringe contributes $\tfrac12 I_0VL\,e^{i\varphi}$, plus the integral of a term proportional to $e^{2ikx}$, which vanishes when $2N$ is a whole number. In that case $Z$ is proportional to $e^{i\varphi}+a$, with $a=2\sin(\pi N)/(\pi VN)$. Adding a real number $a$ to $e^{i\varphi}$ turns its phase by $-a\sin\varphi$ to first order in $a$. Division by $k$ gives
\begin{equation}
\delta x\simeq-\frac{P\sin\pi N}{\pi^2VN}\,\sin\varphi. \tag{4}
\end{equation}
The mark repeats every $\Lambda$, so the attempt counts
\begin{equation}
N=\frac{L}{\Lambda}=12.5. \tag{5}
\end{equation}
Then $2N$ is a whole number and $\sin\pi N=1$. Half a fringe appears to be left over, and the amplitude of the error comes out as
\begin{equation}
E_{\mathrm{wrong}}=\frac{P\Lambda\,|\sin(\pi L/\Lambda)|}{\pi^2VL}=32.4\ \mathrm{nm}\qquad\textbf{(wrong)}. \tag{6}
\end{equation}

\subsection*{The symptom}

The leak of the mean has a ceiling that requires no counting of fringes. Two complex numbers of unit modulus differ by at most 2, so for any window length
\begin{equation}
\frac{|Z_{\mathrm{mean}}|}{I_0}=\frac{\left|e^{ikL/2}-e^{-ikL/2}\right|}{k}\le\frac{2}{k}=\frac{P}{\pi}=0.637\,\mu\mathrm{m}. \tag{7}
\end{equation}
Putting (5) into (3) gives instead $\Lambda/\pi=1.27\,\mu\mathrm{m}$. The attempt needs a leak twice as large as this correlator can produce with any window.

A direct check confirms the contradiction. Place the fringe maximum at $x_0=P/4=500.0$ nm, where (4) predicts the largest error. According to the attempt, the sensor should report 467.6 nm. Numerical integration of (2) with the signal (1) returns 500.0 nm, the true position.

\subsection*{The faulty line}

The fault is in (5), which counts grating pitches where (3) requires signal periods.

By the Fourier shift theorem, displacing a grating by $s$ multiplies the amplitude of its order $m$ by $e^{-2\pi ims/\Lambda}$. The orders $+1$ and $-1$ therefore acquire opposite phases. Put $s=x-x_0$, and absorb any constant phase difference into $x_0$ so that the two amplitudes $A_+$ and $A_-$ are real and positive. Their interference gives
\begin{equation}
\left|A_+e^{-2\pi is/\Lambda}+A_-e^{2\pi is/\Lambda}\right|^2=A_+^2+A_-^2+2A_+A_-\cos\frac{4\pi s}{\Lambda}. \tag{8}
\end{equation}
Comparison with (1) shows that $P=\Lambda/2$: each pitch produces two fringes. The definition $kL=2\pi N$ then requires
\begin{equation}
N=\frac{L}{P}=\frac{2L}{\Lambda}=M+f, \tag{9}
\end{equation}
where $M$ is a whole number and $0\le f<1$. The half pitch left over at the end of your mark is one complete fringe.

\subsection*{The mended derivation}

For general $f$ the term in $e^{2ikx}$ has to be kept. Writing the cosine in (1) as two exponentials gives
\begin{equation}
I(x)\,e^{ikx}=I_0\left[e^{ikx}+\frac V2\,e^{i\varphi}+\frac V2\,e^{-i\varphi}e^{2ikx}\right]. \tag{10}
\end{equation}
Over the window, $e^{ikx}$ integrates to $L\sin(\pi N)/(\pi N)$ and $e^{2ikx}$ to $L\sin(2\pi N)/(2\pi N)$. Hence
\begin{equation}
Z=\frac{I_0VL}{2}\,e^{i\varphi}\left(1+a\,e^{-i\varphi}+b\,e^{-2i\varphi}\right), \tag{11}
\end{equation}
with
\begin{equation}
a=\frac{2\sin\pi N}{\pi VN},\qquad b=\frac{\sin2\pi N}{2\pi N}. \tag{12}
\end{equation}
The coefficient $a$ is the leak of the mean, and $b$ is the leak of the double-frequency term. The position error is the phase of the bracket divided by $k$:
\begin{equation}
\delta x=\frac{P}{2\pi}\arg\left(1+a\,e^{-i\varphi}+b\,e^{-2i\varphi}\right). \tag{13}
\end{equation}
The bracket lies in a disc of radius $|a|+|b|$ centred on 1. If this radius is less than 1, the tangents from the origin to the disc limit the phase to $\arcsin(|a|+|b|)$ in magnitude. For $|a|+|b|\ll1$, expansion of (13) to first order gives
\begin{equation}
\delta x\simeq-\frac{P}{2\pi}\left(a\sin\varphi+b\sin2\varphi\right). \tag{14}
\end{equation}
Now use $N=L/P$, together with $|\sin\pi N|=|\sin\pi f|$ and $\sin2\pi N=\sin2\pi f$. The amplitudes of the two terms are
\begin{equation}
E_1=\frac{P^2\,|\sin\pi f|}{\pi^2VL},\qquad E_2=\frac{P^2\,|\sin2\pi f|}{4\pi^2L}. \tag{15}
\end{equation}
To first order, $E_1$ bounds the error caused by the mean, and $E_1+E_2$ bounds the total error. For $f\ne0$ their ratio is $E_2/E_1=\tfrac12V|\cos\pi f|$, so both are of the same order in $P/L$. At $f=\tfrac12$ the second term vanishes and $E_1$ is the whole first-order bound.

\subsection*{The size of the error}

Your window holds $N=25$ fringes, so $f=0$. Both $a$ and $b$ vanish, and (13) gives $\delta x=0$ for every $x_0$, without any expansion. The whole 32.4 nm of the attempt comes from the miscount.

For other window lengths, inserting $P=\Lambda/2$ and the double-angle formula into (15) relates the true leak of the mean to the wrong one in (6):
\begin{equation}
E_1=E_{\mathrm{wrong}}\left|\cos\frac{\pi L}{\Lambda}\right|. \tag{16}
\end{equation}
The slip thus overstates $E_1$ unless the window holds a whole number of pitches, in which case both expressions vanish. The table compares them for your window and four shorter ones. Its last column is the maximum of $|\delta x|$ over $\varphi$, found from the unexpanded formula (13).

\begin{center}
\begin{tabular}{cccccc}
\hline
$L$ ($\mu$m) & $N=L/P$ & $E_{\mathrm{wrong}}$ (nm) & $E_1$ (nm) & $E_2$ (nm) & $\max|\delta x|$ (nm)\\
\hline
50 & 25.00 & 32.4 & 0 & 0 & 0\\
49.5 & 24.75 & 30.3 & 11.6 & 2.0 & 12.3\\
49 & 24.50 & 23.4 & 16.5 & 0 & 16.5\\
48.5 & 24.25 & 12.8 & 11.8 & 2.1 & 12.4\\
48 & 24.00 & 0 & 0 & 0 & 0\\
\hline
\end{tabular}
\end{center}

A true half fringe is left over at $L=49\,\mu\mathrm{m}$, where the error reaches 16.5 nm. In the rows with $f=\tfrac34$ and $f=\tfrac14$, the maximum error exceeds $E_1$ and stays below $E_1+E_2$. Subtracting $I_0$ before correlating would remove $a$ and leave the term of amplitude $E_2$. A window holding a whole number of signal periods removes both terms, and your $50\,\mu\mathrm{m}$ window already meets that condition.